# The Generalised Koopmans Condition and the Tuning of Polaron Functionals: a program that tests the result

```python
# Result under test: at fixed geometry, a total energy linear in the electron
# number obeys E(N) - E(N-1) = eigenvalue of the highest orbital, and the defect
#   Pi(p) = E_p(N) - E_p(N-1) - eps_p(N)
# fixes one parameter p of an approximate functional: a Hubbard U, a hole
# potential strength lam, or a Fock mixing fraction a.
# Model: ring of alternating anion (even) and cation (odd) orbitals, spinless
# electrons; n = site occupation, z = ionic reference occupation, q = n - z.
# f = occupation of the highest orbital, between N-1 (f=0) and N (f=1).
# All energies are in eV.
from itertools import combinations
import numpy as np
from scipy.optimize import brentq

L, N = 12, 6
HOP, CATION, DISTORTION = 1.0, 6.0, 2.0
BARE0, EPS_MEDIUM = 6.0, 4.0
sites = np.arange(L)
anion = (sites % 2 == 0).astype(float)
z = anion.copy()
gap_ij = np.abs(sites[:, None] - sites[None, :])
distance = np.minimum(gap_ij, L - gap_ij)
bare = BARE0 / (1.0 + distance)
screened = bare / EPS_MEDIUM
off = 1.0 - np.eye(L)
bare_off, scr_off = bare * off, screened * off
SCR0 = BARE0 / EPS_MEDIUM
n_host = 1.0   # replaced below by the computed host occupation


def one_body(dist):
    h = np.diag(CATION * (1.0 - anion))
    h[0, 0] += dist
    for i in range(L):
        j = (i + 1) % L
        h[i, j] = h[j, i] = -HOP
    return h


def energy(rho, dist, U=0.0, lam=0.0, a=0.0):
    n = np.diag(rho)
    q = n - z
    e = np.sum(one_body(dist) * rho) + 0.5 * q @ scr_off @ q
    e += 0.5 * (SCR0 - a * BARE0) * np.sum(n**2 - n)
    e -= 0.5 * a * np.sum(bare_off * rho**2)
    e += 0.5 * U * np.sum(anion * (n - n**2))
    e -= 0.5 * lam * n_host * np.sum(anion * (1 - n / n_host)**2)
    return e


def fock(rho, dist, U=0.0, lam=0.0, a=0.0):
    n = np.diag(rho)
    pot = scr_off @ (n - z) + (SCR0 - a * BARE0) * (n - 0.5)
    pot = pot + anion * (U * (0.5 - n) + lam * (1 - n / n_host))
    return one_body(dist) + np.diag(pot) - a * bare_off * rho


def scf(f, dist=DISTORTION, **par):
    """Self-consistent energy, highest-orbital eigenvalue, density, orbitals."""
    occ = np.zeros(L)
    occ[:N - 1] = 1.0
    occ[N - 1] = f
    start = z.copy()
    start[0] = f
    rho = np.diag(start)
    for _ in range(5000):
        levels, C = np.linalg.eigh(fock(rho, dist, **par))
        new = (C * occ) @ C.T
        change = np.max(np.abs(new - rho))
        if change < 1e-11:
            return energy(new, dist, **par), levels[N - 1], new, C
        rho = rho + 0.4 * (new - rho)
    raise AssertionError("self-consistency not reached")


def defect(**par):
    e1, eps1 = scf(1.0, **par)[:2]
    return e1 - scf(0.0, **par)[0] - eps1


def many_body(M, dist):
    """Hamiltonian matrix for M electrons in the basis of site configurations."""
    h = one_body(dist)
    confs = list(combinations(range(L), M))
    index = {c: k for k, c in enumerate(confs)}
    H = np.zeros((len(confs), len(confs)))
    for k, c in enumerate(confs):
        n = np.zeros(L)
        n[list(c)] = 1.0
        H[k, k] = np.diag(h) @ n + 0.5 * (n - z) @ scr_off @ (n - z)
        for i in c:
            for j in ((i + 1) % L, (i - 1) % L):
                if n[j] == 0:
                    lo, hi = min(i, j), max(i, j)
                    sign = (-1) ** int(round(n[lo + 1:hi].sum()))
                    new = tuple(sorted([s for s in c if s != i] + [j]))
                    H[index[new], k] += sign * h[i, j]
    return H, confs


# Host occupation of the anions: undistorted ring, uncorrected functional
host = scf(1.0, dist=0.0)
n_host = float(np.diag(host[2])[0])

# Exact integer energies and the ensemble minimum at half-integer number
exact = {M: np.linalg.eigvalsh(many_body(M, DISTORTION)[0])[0]
         for M in range(N - 2, N + 3)}
half = N - 0.5
ensemble = min(exact[A] + (half - A) / (B - A) * (exact[B] - exact[A])
               for A in exact for B in exact if A < half < B)
assert abs(ensemble - 0.5 * (exact[N] + exact[N - 1])) < 1e-9
exact_diff = exact[N] - exact[N - 1]
exact_host = (np.linalg.eigvalsh(many_body(N, 0.0)[0])[0]
              - np.linalg.eigvalsh(many_body(N - 1, 0.0)[0])[0])

# Hybrid at a = 1/EPS_MEDIUM against a determinant in the many-electron basis
a_hf = 1.0 / EPS_MEDIUM
e_hf, _, _, C_hf = scf(1.0, a=a_hf)
H_N, confs_N = many_body(N, DISTORTION)
coef = np.linalg.det(C_hf[:, :N][np.array(confs_N)])
assert abs(coef @ coef - 1) < 1e-9
assert abs(coef @ H_N @ coef - e_hf) < 1e-8

# Janak's theorem and the integral form of the defect, uncorrected functional
step = 1e-3
for f in (0.2, 0.5, 0.8):
    slope = (scf(f + step)[0] - scf(f - step)[0]) / (2 * step)
    assert abs(slope - scf(f)[1]) < 1e-5
x, wt = np.polynomial.legendre.leggauss(8)
x, wt = 0.5 * (x + 1), 0.5 * wt
curv = np.array([(scf(f + step)[1] - scf(f - step)[1]) / (2 * step) for f in x])
pi_base = defect()
pi_integral = -np.sum(wt * x * curv)
assert abs(pi_base - pi_integral) < 1e-4

# Signs: convex starting functional, relaxed Hartree-Fock on the other side
pi_hf = defect(a=a_hf)
assert np.linalg.eigvalsh(screened)[0] > 0
assert pi_base < 0 < pi_hf


def chord_gap(f, **par):
    """Energy at occupation f minus the straight line between the integers."""
    return (scf(f, **par)[0] - f * scf(1.0, **par)[0]
            - (1 - f) * scf(0.0, **par)[0])


base_N, base_M = scf(1.0), scf(0.0)
base_diff = base_N[0] - base_M[0]
base_mid = chord_gap(0.5)
print(f"orbitals {L}, electrons N {N}, hopping {HOP:.1f} eV")
print(f"cation level {CATION:.1f} eV, distortion {DISTORTION:.1f} eV")
print(f"bare on-site interaction {BARE0:.1f} eV, medium constant {EPS_MEDIUM:.1f}")
print(f"screened on-site interaction {SCR0:.2f} eV")
print(f"host anion occupation {n_host:.4f}")
print(f"polaron-site occupation, N and N-1: {base_N[2][0, 0]:.4f} "
      f"{base_M[2][0, 0]:.4f}")
print(f"exact model E(N)-E(N-1) {exact_diff:.4f} eV")
print(f"exact model level above host removal level "
      f"{exact_diff - exact_host:.4f} eV")
print("Uncorrected functional")
print(f"  E(N) {base_N[0]:.4f} eV, E(N-1) {base_M[0]:.4f} eV")
print(f"  E(N)-E(N-1) {base_diff:.4f} eV")
print(f"  eigenvalue at f=1 {base_N[1]:.4f} eV, at f=0 {base_M[1]:.4f} eV")
print(f"  defect Pi {pi_base:.4f} eV, from curvature integral "
      f"{pi_integral:.4f} eV")
print(f"  host band top {host[1]:.4f} eV")
print(f"  level above band top, eigenvalue {base_N[1] - host[1]:.4f} eV")
print(f"  level above band top, energy difference {base_diff - host[1]:.4f} eV")
print(f"Pi at a = 1/medium constant {pi_hf:.4f} eV")

settings = [("U", "Hubbard U", 1.0, 4.0, " eV"),
            ("lam", "Hole potential", 1.0, 4.0, " eV"),
            ("a", "Mixing fraction", 0.1, a_hf, "")]
roots = {}
for key, title, trial, upper, unit in settings:
    pi_trial = defect(**{key: trial})
    secant = -trial * pi_base / (pi_trial - pi_base)
    root = brentq(lambda p: defect(**{key: p}), 0.0, upper, xtol=1e-10)
    roots[key] = root
    par = {key: root}
    full, hole = scf(1.0, **par), scf(0.0, **par)
    diff = full[0] - hole[0]
    # The mean eigenvalue over f must equal the end eigenvalue at the root
    mean_eps = np.sum(wt * np.array([scf(f, **par)[1] for f in x]))
    assert abs(mean_eps - full[1]) < 1e-5
    mid = chord_gap(0.5, **par)
    assert abs(mid) < abs(base_mid) / 3
    # Parameter derivative of the energy difference from stationarity
    dp = 1e-3 * root
    hi, lo = {key: root + dp}, {key: root - dp}
    numeric = (scf(1.0, **hi)[0] - scf(0.0, **hi)[0]
               - scf(1.0, **lo)[0] + scf(0.0, **lo)[0]) / (2 * dp)
    G = [energy(s[2], DISTORTION, **{key: 1.0}) - energy(s[2], DISTORTION)
         for s in (full, hole)]
    assert abs(numeric - (G[0] - G[1])) < 1e-4
    top = scf(1.0, dist=0.0, **par)[1]
    print(title)
    print(f"  trial {trial:.2f}{unit}, Pi there {pi_trial:.4f} eV")
    print(f"  secant estimate {secant:.4f}{unit}, root {root:.4f}{unit}")
    print(f"  E(N)-E(N-1) {diff:.4f} eV, eigenvalue f=1 {full[1]:.4f} eV")
    print(f"  E(N)-E(N-1) minus eigenvalue at f=0 {diff - hole[1]:.4f} eV")
    print(f"  derivative of energy difference {G[0] - G[1]:.4f}"
          f"{' eV' if key == 'a' else ' (eV per eV)'}")
    print(f"  host band top {top:.4f} eV, level above it {full[1] - top:.4f} eV")
assert 0 < roots["a"] < a_hf
print(f"hole-potential curvature lam/n_host {roots['lam'] / n_host:.4f} eV")

print("f, chord deviation (meV): uncorrected, U, hole potential, mixing")
for f in (0.25, 0.50, 0.75):
    row = [chord_gap(f)] + [chord_gap(f, **{k: roots[k]}) for k in roots]
    print(f"  {f:.2f} " + " ".join(f"{1000 * r:9.2f}" for r in row))
print("done: every assertion held")
```

Output:

```
orbitals 12, electrons N 6, hopping 1.0 eV
cation level 6.0 eV, distortion 2.0 eV
bare on-site interaction 6.0 eV, medium constant 4.0
screened on-site interaction 1.50 eV
host anion occupation 0.9317
polaron-site occupation, N and N-1: 0.8562 0.0604
exact model E(N)-E(N-1) 1.5476 eV
exact model level above host removal level 1.5210 eV
Uncorrected functional
  E(N) -0.5477 eV, E(N-1) -2.0598 eV
  E(N)-E(N-1) 1.5121 eV
  eigenvalue at f=1 2.1243 eV, at f=0 0.9136 eV
  defect Pi -0.6122 eV, from curvature integral -0.6122 eV
  host band top 0.7115 eV
  level above band top, eigenvalue 1.4128 eV
  level above band top, energy difference 0.8006 eV
Pi at a = 1/medium constant 0.0010 eV
Hubbard U
  trial 1.00 eV, Pi there -0.2734 eV
  secant estimate 1.8070 eV, root 1.7070 eV
  E(N)-E(N-1) 1.5472 eV, eigenvalue f=1 1.5472 eV
  E(N)-E(N-1) minus eigenvalue at f=0 0.0179 eV
  derivative of energy difference 0.0325 (eV per eV)
  host band top -0.0414 eV, level above it 1.5886 eV
Hole potential
  trial 1.00 eV, Pi there -0.2518 eV
  secant estimate 1.6986 eV, root 1.6797 eV
  E(N)-E(N-1) 2.2458 eV, eigenvalue f=1 2.2458 eV
  E(N)-E(N-1) minus eigenvalue at f=0 0.0303 eV
  derivative of energy difference 0.4510 (eV per eV)
  host band top 0.7115 eV, level above it 1.5344 eV
Mixing fraction
  trial 0.10, Pi there -0.3777 eV
  secant estimate 0.2611, root 0.2496
  E(N)-E(N-1) 1.5475 eV, eigenvalue f=1 1.5475 eV
  E(N)-E(N-1) minus eigenvalue at f=0 -0.0000 eV
  derivative of energy difference 0.1876 eV
  host band top 0.0262 eV, level above it 1.5213 eV
hole-potential curvature lam/n_host 1.8028 eV
f, chord deviation (meV): uncorrected, U, hole potential, mixing
  0.25   -113.34     -2.43     -4.13      0.00
  0.50   -152.10     -2.08     -3.55      0.00
  0.75   -114.53     -0.75     -1.28      0.00
done: every assertion held
```
